# Why More Carriers Need Not Strengthen Two-Dimensional Screening

## Definitions and conventions

A layer of electrons, such as an inversion layer at an oxide interface or a doped channel between two barriers, is described here as a thin sheet in the plane \(z=0\). The electrons move freely in the plane with energy \(E=k^2/(2m)\), measured from the bottom of a single occupied subband. Hartree atomic units are used in the derivations (\(\hbar=e=m_e=1\), with \(4\pi\varepsilon_0=1\)), so \(m\) is the effective mass in electron masses. The symbols are:

- \(n\), the number of electrons per unit area;
- \(g\), the degeneracy of each \(\mathbf k\) (two for spin, times the number of equivalent valleys);
- \(k_F\) and \(E_F\), the Fermi wavevector and Fermi energy;
- \(\mu\), the chemical potential, equal to \(E_F\) at zero temperature;
- \(\kappa\), the average of the dielectric constants \(\kappa_1,\kappa_2\) on the two sides;
- \(\phi\), the electrostatic potential, so that an electron has potential energy \(U=-\phi\).

The electrons are treated in mean field: each responds to the average electrostatic potential, without exchange or correlation. The external charge is static and weak. The screening wavevector \(q_s\) is defined by the dielectric function of the sheet,

\[
\varepsilon(q)=\frac{\text{potential without the electrons' response}}{\text{potential with it}}=1+\frac{q_s}{q}.
\]

## The belief and its appeal

The belief is that adding carriers strengthens screening. Screening is done by mobile charge, and an empty layer does not screen at all, so more mobile charge should screen better.

In two familiar systems this is right. In a hot dilute gas \(n\propto e^{\mu/T}\), with \(T\) in energy units, so \(dn/d\mu=n/T\): the response grows in proportion to the density. In a three-dimensional metal \(n\propto k_F^3\propto E_F^{3/2}\), so

\[
\frac{dn}{d\mu}=\frac{3n}{2E_F}\propto n^{1/3}.
\]

Poisson's equation with induced charge \(-(dn/d\mu)\phi\) reads \(\nabla^2\phi=(4\pi/\kappa)(dn/d\mu)\phi\). The inverse screening length is the square root of the coefficient, and it grows as \(n^{1/6}\).

Both examples contain the flaw in the general argument. What enters is \(dn/d\mu\), the density that moves when the potential shifts a little, and not \(n\). The two rise together in these systems, but nothing requires it.

## Counting states in the plane

In a periodic box of area \(A\), each allowed \(\mathbf k\) occupies an area \((2\pi)^2/A\) of the wavevector plane. At zero temperature the states inside a circle of radius \(k_F\) are filled, so

\[
n=g\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{g k_F^2}{4\pi}.
\]

Substituting \(k_F^2=2mE_F\) gives

\[
n=D\,E_F,\qquad D=\frac{gm}{2\pi},\qquad \frac{dn}{d\mu}=D .
\]

The density is proportional to the Fermi energy, so its slope is constant. Added electrons raise the Fermi level, but a further small shift moves the same number as before. If the masses along two axes differ, the filled region is an ellipse of area \(2\pi E_F\sqrt{m_xm_y}\), and \(m\) is replaced by \(\sqrt{m_xm_y}\).

## From the slope to the screening wavevector

Place an external charge \(\sigma\cos(qx)\) per unit area in the sheet. Away from the sheet there is no charge, so \(\nabla^2\phi=0\), and the solution that decays on both sides is \(\phi=\phi_0\cos(qx)\,e^{-q|z|}\). Gauss's law equates the jump in the normal displacement to \(4\pi\) times the sheet charge:

\[
\kappa_1q\phi_0+\kappa_2q\phi_0=4\pi\sigma
\quad\Rightarrow\quad
\phi_0=\frac{2\pi\sigma}{\kappa q}.
\]

Now let the electrons respond. For a slowly varying potential, the Thomas-Fermi argument applies the uniform-gas relation at each point. In equilibrium the total \(E_F(\text{local})+U\) is the same everywhere, so the local Fermi energy changes by \(-U=\phi\). The electron density changes by \(D\phi\), and since electrons are negative, the induced charge is \(-D\phi\). Adding it to the external charge gives

\[
\phi_0=\frac{2\pi(\sigma-D\phi_0)}{\kappa q}.
\]

Multiply by \(q\) and collect the terms in \(\phi_0\):

\[
\phi_0\left(q+\frac{2\pi D}{\kappa}\right)=\frac{2\pi\sigma}{\kappa}.
\]

Dividing the unscreened amplitude \(2\pi\sigma/(\kappa q)\) by this \(\phi_0\) gives \(\varepsilon=1+q_s/q\) with

\[
\boxed{\,q_s=\frac{2\pi D}{\kappa}=\frac{gm}{\kappa}\,}
\]

or \(q_s=gm/(\kappa a_0)\) with the Bohr radius \(a_0\) restored. The density has dropped out.

This does not make an almost empty layer a good screen against any disturbance. The local density is \(D(E_F-U)\) only while \(U<E_F\); a larger \(U\) empties the layer there, and no more electrons can leave. Added carriers therefore widen the range of potentials that can be screened linearly, without changing the linear coefficient.

## What the wavevector means in space

In the three-dimensional Thomas-Fermi description the inverse screening length is a rate of exponential decay. In the sheet it is not. A unit point charge in the plane contains all wavevectors, and its Thomas-Fermi potential in the plane is

\[
\phi(r)=\int\!\frac{d^2q}{(2\pi)^2}\,\frac{2\pi\,e^{i\mathbf q\cdot\mathbf r}}{\kappa(q+q_s)}
=\frac1\kappa\int_0^\infty\!\frac{q\,J_0(qr)}{q+q_s}\,dq ,
\]

where the angular integral has produced the Bessel function \(J_0\). Write \(1/(q+q_s)=\int_0^\infty e^{-(q+q_s)t}dt\). A bare unit charge at height \(t\) above the plane has in-plane components \(2\pi e^{-qt}/q\) and potential \(1/\sqrt{r^2+t^2}\), so

\[
\int_0^\infty e^{-qt}J_0(qr)\,dq=\frac1{\sqrt{r^2+t^2}} .
\]

Applying \(-d/dt\) to both sides brings down the factor \(q\), and therefore

\[
\phi(r)=\frac1\kappa\int_0^\infty e^{-q_st}\,\frac{t}{(r^2+t^2)^{3/2}}\,dt .
\]

For \(q_sr\gg1\) only \(t\ll r\) matters. The fraction becomes \(t/r^3\), and \(\int_0^\infty te^{-q_st}dt=1/q_s^2\), so \(\phi\to1/(\kappa q_s^2r^3)\). The next term in the expansion multiplies this by \(1-9/(q_sr)^2\), which is 0.990 at \(q_sr=30\); the integral gives 0.9903. Thus \(1/q_s\) marks a crossover from the bare \(1/r\) at short distance to the faster \(1/r^3\), not an exponential decay. The result assumes the Thomas-Fermi response at every \(q\), an assumption that must now be examined.

## Beyond slowly varying potentials

Electrons scattered by impurities or a rough interface feel potentials that vary over a Fermi wavelength, where a local argument is not justified. Apply \(U=U_0\cos(qx)\) and use first-order perturbation theory. The state \(\mathbf k\) acquires admixtures of \(\mathbf k\pm\mathbf q\) with amplitudes \((U_0/2)/(E_{\mathbf k}-E_{\mathbf k\pm\mathbf q})\), and its density becomes

\[
|\psi_{\mathbf k}|^2=\frac1A\left[1+U_0\cos(qx)\sum_{\pm}\frac{1}{E_{\mathbf k}-E_{\mathbf k\pm\mathbf q}}\right].
\]

Summed over the filled circle, the two signs contribute equally, because \(\mathbf k\to-\mathbf k\) exchanges them. Hence \(\delta n=-\Pi(q)\,U\) with

\[
\Pi(q)=2g\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,\frac1{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
\]

With \(\theta\) the angle between \(\mathbf k\) and \(\mathbf q\), the energy difference is \((q^2+2kq\cos\theta)/(2m)\), so

\[
\Pi=\frac{gm}{\pi^2}\int_0^{k_F}k\,dk\;I(k),\qquad
I(k)=\int_{-\pi}^{\pi}\frac{d\theta}{q^2+2kq\cos\theta}.
\]

Where the denominator vanishes, two filled states of nearly equal energy mix. One gains the density modulation that the other loses, so the contributions cancel in pairs and the integral is a principal value.

Set \(t=\tan(\theta/2)\), so that \(d\theta=2dt/(1+t^2)\) and \(\cos\theta=(1-t^2)/(1+t^2)\). Then

\[
I=\int_{-\infty}^{\infty}\frac{2\,dt}{(q^2+2kq)+(q^2-2kq)t^2}.
\]

If \(k<q/2\), both coefficients are positive and the integral is an arctangent:

\[
I=\frac{2\pi}{\sqrt{q^4-4k^2q^2}}=\frac{2\pi}{q\sqrt{q^2-4k^2}} .
\]

If \(k>q/2\), write the denominator as \(a-bt^2\) with \(a,b>0\). An antiderivative is

\[
\frac1{\sqrt{ab}}\ln\left|\frac{\sqrt a+\sqrt b\,t}{\sqrt a-\sqrt b\,t}\right| .
\]

It tends to zero at both ends, and the logarithms on the two sides of each pole cancel. Hence \(I=0\): electrons with \(k>q/2\) contribute nothing in total.

The radial integral therefore stops at \(K\), the smaller of \(k_F\) and \(q/2\). Since \(\frac{d}{dk}\sqrt{q^2-4k^2}=-4k/\sqrt{q^2-4k^2}\),

\[
\Pi=\frac{2gm}{\pi q}\int_0^K\!\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{2gm}{\pi q}\,\frac{q-\sqrt{q^2-4K^2}}4
=D\left[1-\sqrt{1-\frac{4K^2}{q^2}}\right].
\]

For \(q\le2k_F\), \(K=q/2\) and \(\Pi=D\). The Thomas-Fermi value holds over this whole range, within mean field and linear response. Once the circle of radius \(q/2\) is full, further electrons do not alter the response at that \(q\).

The abrupt change at \(q=2k_F\) does alter the potential far from a point charge. At zero temperature it adds ripples of wavelength \(\pi/k_F\), called Friedel oscillations, whose amplitude falls only as \(1/r^2\). At large distance they exceed the smooth \(1/r^3\) tail found above.

The formula for \(\Pi(q)\) was tested by diagonalizing electrons of mass 1 in a cosine potential of amplitude 0.005, in atomic units. At \(q=0.7\) the ratio \(\Pi/D\) was 1.0000 both for \(k_F=1.0\) and for \(k_F=1.5\), although the second density is 2.25 times the first. At \(q=3.0\) and \(k_F=1.0\) it was 0.2546, as the formula gives.

Elastic scattering through an angle \(\vartheta\) on the Fermi circle transfers \(q=2k_F\sin(\vartheta/2)\), which never exceeds \(2k_F\). At zero temperature and within mean field, all such scattering is governed by the constant \(q_s\).

The belief recovers its force for \(q>2k_F\). When \(q\gg2k_F\), expanding the square root gives

\[
\Pi\approx D\,\frac{2k_F^2}{q^2}=\frac{gm}{2\pi}\,\frac2{q^2}\,\frac{4\pi n}{g}=\frac{4mn}{q^2},
\]

which is proportional to the density. This also settles the empty-layer puzzle: at any fixed \(q\), lowering \(n\) eventually makes \(2k_F\) smaller than \(q\), and the response then fades to zero.

## A number: a gallium oxide channel

Ga2O3 suits the model because it has one conduction valley and a nearly isotropic mass. Consider a 4 nm channel between aluminium-alloyed barriers, doped symmetrically on both sides, with the rough typical values \(m=0.28\), \(\kappa=10\) and \(g=2\). The effective Bohr radius is \(\kappa a_0/m=1.890\) nm, so

\[
q_s=\frac{2}{1.890\ \text{nm}}=1.058\ \text{nm}^{-1}\quad(0.0560\ \text{a.u.}).
\]

Counting plane waves in a periodic box at two fillings in the ratio 1:3 gave 1.0585 and 1.0583 nm⁻¹. A wavevector proportional to density would have tripled; the three-dimensional law would have raised it by \(3^{1/6}\approx1.20\).

Now triple the density, with the well, barriers, mass and \(\kappa\) held fixed. The density of states is \(D=1.170\times10^{14}\) eV⁻¹cm⁻², so at \(n=2\times10^{12}\) cm⁻²

\[
E_F=\frac nD=\frac{2\times10^{12}}{1.170\times10^{14}}\ \text{eV}=17.1\ \text{meV},
\]

\[
2k_F=2\sqrt{2\pi n}=2\sqrt{2\pi(0.02\ \text{nm}^{-2})}=0.709\ \text{nm}^{-1}.
\]

At \(6\times10^{12}\) cm⁻² these become 51.3 meV and 1.228 nm⁻¹. At the fixed wavevector \(q=0.30\) nm⁻¹, below \(2k_F\) in both cases, the thin-sheet dielectric function is \(1+1.058/0.30=4.53\) at either density.

At the largest momentum transfer the relative screening weakens:

\[
\varepsilon(2k_F)=1+\frac{1.058}{0.709}=2.49
\quad\longrightarrow\quad
1+\frac{1.058}{1.228}=1.86 .
\]

The constant has not changed; the electrons at the Fermi level now sample shorter wavelengths, for which the same \(q_s\) matters less. It does not follow that scattering becomes stronger, since the screened potential varies as \(1/(q+q_s)\) and itself falls as \(q=2k_F\) rises.

## Where density returns: temperature

At temperature \(T\), again in energy units, the constant density of states gives

\[
n=D\int_0^\infty\frac{dE}{e^{(E-\mu)/T}+1}=DT\ln\left(1+e^{\mu/T}\right).
\]

Differentiate, and use \(1+e^{\mu/T}=e^{n/(DT)}\):

\[
\frac{dn}{d\mu}=D\,\frac{e^{\mu/T}}{1+e^{\mu/T}}
=D\left[1-e^{-n/(DT)}\right],
\qquad
q_s(T)=q_s\left[1-e^{-n/(DT)}\right].
\]

For \(n\gg DT\) the constant result returns. For \(n\ll DT\) the slope is \(n/T\), the hot dilute gas.

At 300 K the dividing density \(DT\) is \(3.0\times10^{12}\) cm⁻², within the chosen range. With only the lowest subband counted, the long-wavelength \(q_s\) is then 0.51 nm⁻¹ at the lowest density and 0.91 nm⁻¹ at the highest, a rise by a factor of 1.78. At 4 K this long-wavelength factor is 1.0000 at both. At \(q=2k_F\) temperature acts much sooner, because it rounds the kink in \(\Pi(q)\): at 4 K it already lowers \(\varepsilon(2k_F)\) from 2.49 and 1.86 to 2.38 and 1.82. Within mean field, the belief is thus a fair guide to long-wavelength screening in this channel at room temperature and a poor one in the cold.

## Where density returns: exchange

Electrons of the same spin and valley avoid one another, which lowers their energy. For a thin sheet, the exchange energy of an electron on the Fermi circle is minus the Coulomb interaction \(2\pi/(\kappa q)\) summed over filled states at distance \(q\) in wavevector space. Seen from a point on the circle, those states span an angle \(2\arccos(q/2k_F)\), so

\[
\mu_x=-\frac1{(2\pi)^2}\int_0^{2k_F}\!q\,dq\;2\arccos\!\left(\frac q{2k_F}\right)\frac{2\pi}{\kappa q}
=-\frac{2k_F}{\pi\kappa},
\]

because \(\int_0^1\arccos u\,du=1\). From \(k_F^2=4\pi n/g\) follows \(dk_F/dn=2\pi/(gk_F)\), hence

\[
D\,\frac{d\mu}{dn}=1-\frac{gm}{2\pi}\cdot\frac{2}{\pi\kappa}\cdot\frac{2\pi}{gk_F}
=1-\frac{2m}{\pi\kappa k_F}.
\]

The long-wavelength \(q_s\) is divided by this factor, which is smaller at low density. For the thin sheet it is 0.05 at \(2\times10^{12}\) cm⁻² and 0.45 at \(6\times10^{12}\) cm⁻². Spreading the charge over the calculated channel profile softens the interaction, and the factors become 0.44 and 0.76.

On this estimate \(q_s\) is raised by \(1/0.435=2.3\) at the lower density and by \(1/0.762=1.3\) at the higher, so adding carriers would weaken long-wavelength screening. Correlation is left out; for the thin sheet it would take the factor at the lower density from 0.05 to slightly below zero, about \(-0.04\). The static \(\kappa\) is also used for exchange, although \(E_F\) is comparable to the optical phonon energies, and a smaller \(\kappa\) would enlarge the correction. Corrections this large cannot be trusted in detail. They show that mean field is a weak assumption for long-wavelength screening in the cold example.

## The model beside a real channel

Densities of a few \(10^{12}\) cm⁻² are reasonable for doped Ga2O3 channels, but at room temperature the long-wavelength \(q_s\) is multiplied by the thermal factor, 0.48 to 0.86. That factor was derived for slowly varying potentials and does not hold near \(2k_F\), where \(\Pi/D\) at 300 K is 0.38 and 0.61. Finite thickness matters as well. It multiplies \(q_s\) in \(\varepsilon(q)\) by the average of \(e^{-q|z-z'|}\) over the positions of two electrons. A self-consistent Hartree calculation with 0.4 eV barriers gives 0.73 at \(q=0.30\) nm⁻¹ for the lowest density and 0.72 for the highest. This lowers \(\varepsilon\) from 4.53 to between 3.5 and 3.6 but leaves it nearly independent of density. At \(2k_F\) the factor falls from 0.52 to 0.35.

A second subband would add its own density of states. Here it stays empty in the cold: at the highest density the spacing is 120 meV against a Fermi energy of 51 meV, and at 300 K its estimated occupation is 3% of the first. Its share of \(dn/d\mu\) is larger, about 6%, which raises the long-wavelength \(q_s\) at the highest density from 0.91 to 0.96 nm⁻¹ and the room-temperature rise from 1.78 to 1.87. Further estimates, each made separately, are:

- masses of 0.27 and 0.30 along the two axes would raise \(q_s\) by 1.6%;
- dielectric constants of 10 in the plane and 12 across it, which enter through their geometric mean, would lower it by 9%;
- nonparabolicity would raise \(D\) by about 2% for a coefficient of 0.11 eV⁻¹ and by about 3.5% for 0.2 eV⁻¹;
- the field between the channel and the dopants reaches 0.54 MV/cm, against a rough breakdown field of 8 MV/cm.

Disorder blurs the subband edge by \(\hbar/\tau\), with \(\tau\) the scattering time, estimated here from the mobility; small-angle scattering, which hardly affects the mobility, can make the true blurring larger. The estimate is 2.1 meV for an assumed mobility of 2000 cm²/Vs, a rough low-temperature value. Counting all scattering angles equally, randomly placed dopants 2 nm outside the well give about 6 meV at the lowest density and 11 meV at the highest in the Born approximation. They also make the density fluctuate by about 36% and 21% of its mean, so linear screening is marginal at the lowest density. Since \(\hbar/\tau\) varies inversely with mobility, 200 cm²/Vs would give 21 meV, more than the Fermi energy at the lowest density, and a sharp band edge would then be a poor description. The numerical output also covers an intermediate density of \(4\times10^{12}\) cm⁻²; the effects in the list above that depend on density are evaluated at the highest one.

## Numbers as computed

```
mass 0.28 m_e, kappa 10.0, degeneracy g 2
well 4.0 nm, barrier 0.4 eV, spacer 2.0 nm
density of states D = 1.170e+14 eV^-1 cm^-2
effective Bohr radius = 1.890 nm
q_s = 1.0582 nm^-1 = 0.0560 a.u.; 1/q_s = 0.945 nm
q_s by state counting, two fillings (1:3): 1.0585, 1.0583 nm^-1
3D check: dn/dmu ratio for 8x density = 1.986
response/D from diagonalization (mass 1 model, a.u.):
  q=0.7 kF=1.0: numeric 1.0000, formula 1.0000
  q=0.7 kF=1.5: numeric 1.0000, formula 1.0000
  q=1.8 kF=1.0: numeric 1.0000, formula 1.0000
  q=3.0 kF=1.0: numeric 0.2546, formula 0.2546
point charge: phi*kappa*q_s^2*r^3 at q_s*r=30: 0.9903
eps at fixed q=0.30 nm^-1, thin sheet, all n: 4.527
density D*kB*T at 300 K = 3.02e+12 cm^-2
n = 2.0e+12 cm^-2: EF 17.10 meV, 2kF 0.7090 nm^-1, r_s 2.111
  thin sheet eps(2kF) = 2.493
  q_s(T)/q_s: 4 K 1.0000, 300 K 0.4839; q_s(300 K) 0.5121 nm^-1
  subband spacing 134.9 meV, barrier dip above Fermi level 281.1 meV
  thickness factor: fixed q 0.7328, 2kF 0.5190
  inverse-slope factor with exchange: thin 0.050, real width 0.435
n = 4.0e+12 cm^-2: EF 34.20 meV, 2kF 1.0027 nm^-1, r_s 1.493
  thin sheet eps(2kF) = 2.055
  q_s(T)/q_s: 4 K 1.0000, 300 K 0.7336; q_s(300 K) 0.7764 nm^-1
  subband spacing 127.6 meV, barrier dip above Fermi level 212.8 meV
  thickness factor: fixed q 0.7271, 2kF 0.4154
  inverse-slope factor with exchange: thin 0.328, real width 0.667
n = 6.0e+12 cm^-2: EF 51.30 meV, 2kF 1.2280 nm^-1, r_s 1.219
  thin sheet eps(2kF) = 1.862
  q_s(T)/q_s: 4 K 1.0000, 300 K 0.8625; q_s(300 K) 0.9128 nm^-1
  subband spacing 120.1 meV, barrier dip above Fermi level 145.5 meV
  thickness factor: fixed q 0.7210, 2kF 0.3537
  inverse-slope factor with exchange: thin 0.451, real width 0.762
other neglected effects (largest density unless stated):
  charge in barriers 4.4 %
  second/first subband occupation at 300 K, estimate 0.0294
  masses 0.27, 0.3: q_s times 1.0164
  dielectric constants 10.0, 12.0: q_s times 0.9129
  nonparabolicity (gap 4.8 eV): D up by about 1.8 %
  broadening hbar/tau at 2000 cm2/Vs: 2.07 meV
  field at channel edge up to 0.543 MV/cm; rough breakdown 8.0 MV/cm
```
